\section*{Silicon interstitials emitted by oxygen precipitates: examination question with answers}

\section*{Setting and data}

Oxygen dissolved in silicon sits between lattice atoms. When it is supersaturated, a suitable anneal can gather it into precipitates of amorphous silica, $\mathrm{SiO_2}$, which need more room than the silicon they replace. This question concerns how that room is made.

Let $\Omega_{\rm Si}=20\ \text{\AA}^3$ be the volume per silicon lattice site and $\Omega_{\rm ox}=45\ \text{\AA}^3$ the volume per $\mathrm{SiO_2}$ unit. Let $\beta$ be the number of silicon atoms expelled from the precipitate region per oxygen atom precipitated. Unless a part says otherwise, the oxide is stoichiometric, its oxygen comes from the surrounding crystal, and no vacancies are absorbed.

\emph{Full volume relief} means that the unstressed oxide just fills the unstressed cavity in the silicon. The condition is local: the lattice dilation around dissolved oxygen, or around an interstitial that has moved away, changes the size of the whole crystal but does not enter the fit between oxide and cavity.

\section*{Part (a): the count}

\textbf{Question.} Write the atom balance for one $\mathrm{SiO_2}$ unit. Show that full volume relief emits about 0.6 silicon interstitial per oxygen. How does the result change if vacancies are absorbed?

\textbf{Answer.} One unit uses two oxygen atoms, so it expels $2\beta$ silicon atoms. One further silicon atom stays in the oxide. The lattice therefore gives up $1+2\beta$ atoms:
\begin{equation}
2\,\mathrm{O_i}+(1+2\beta)\,\mathrm{Si_{lattice}}\longrightarrow \mathrm{SiO_2}+2\beta\,\mathrm{Si_I}.
\end{equation}
The interstitial oxygen occupied no lattice site, so its arrival frees none. For $N$ units the cavity comprises $N(1+2\beta)$ former sites, and full relief requires
\begin{equation}
N\Omega_{\rm ox}=N(1+2\beta)\Omega_{\rm Si}.
\end{equation}
Dividing by $N\Omega_{\rm Si}$, subtracting 1 and halving gives
\begin{equation}
\beta_0=\frac12\left(\frac{\Omega_{\rm ox}}{\Omega_{\rm Si}}-1\right)
=\frac12\left(\frac{45}{20}-1\right)=0.625 ,
\label{eq:beta}
\end{equation}
where the subscript marks full relief. In words, each unit lacks $45-20=25\ \text{\AA}^3$, which is the volume of 1.25 silicon sites; shared between two oxygen atoms, this is about 0.6 each.

The count can be checked on an explicit diamond lattice. A sphere with the volume of 15000 oxide units is placed at random positions and the sites inside it are counted. Subtracting the 15000 silicon atoms kept by the oxide and dividing by the 30000 oxygen atoms gives an average of 0.6250.

A vacancy brought to the precipitate supplies an empty site. If $\beta_V$ vacancies are absorbed per oxygen, the cavity has $1+2\beta+2\beta_V$ sites per unit, and the same condition gives $\beta+\beta_V=\beta_0$. Each absorbed vacancy thus saves one emitted interstitial.

\section*{Part (b): how firm is the number?}

\textbf{Question.} Find the change of $\beta_0$ for small changes of the two volumes. Assess the effects of the oxide density and of thermal expansion up to $1000\,^\circ$C, with rough linear expansion coefficients $\alpha_{\rm Si}=4\times10^{-6}$ and $\alpha_{\rm ox}=5\times10^{-7}\ \mathrm{K^{-1}}$.

\textbf{Answer.} Differentiating (\ref{eq:beta}),
\begin{equation}
\delta\beta_0=\frac{\delta\Omega_{\rm ox}}{2\Omega_{\rm Si}}
-\frac{\Omega_{\rm ox}}{2\Omega_{\rm Si}^2}\,\delta\Omega_{\rm Si}
=\frac{\Omega_{\rm ox}}{2\Omega_{\rm Si}}
\left(\frac{\delta\Omega_{\rm ox}}{\Omega_{\rm ox}}
-\frac{\delta\Omega_{\rm Si}}{\Omega_{\rm Si}}\right).
\label{eq:sens}
\end{equation}
An increase of $1\ \text{\AA}^3$ in the oxide volume raises $\beta_0$ by $1/40=0.025$. The same increase in the silicon volume lowers it by $45/800=0.056$. Volumes known only as ``near 20 and 45'' therefore justify one decimal.

The silicon lattice parameter gives $20.02\ \text{\AA}^3$ per site. A rough glass density of $2.20\ \mathrm{g/cm^3}$ gives $45.4\ \text{\AA}^3$ per unit, and the two together give $\beta_0=0.63$. The amorphous state matters: an oxide with a quartz-like density of $2.65\ \mathrm{g/cm^3}$ has $37.6\ \text{\AA}^3$ per unit and would need only 0.44 interstitial per oxygen.

For heating by $\Delta T=980$ K, each relative volume change is $3\alpha\,\Delta T$ to first order. Equation (\ref{eq:sens}) gives
\begin{equation}
\delta\beta_0\simeq\frac{45}{40}\times3\times(0.5-4)\times10^{-6}\times980
=-0.012 .
\end{equation}
The silicon sites expand more than the oxide, so slightly fewer atoms must leave, and $\beta_0$ falls to 0.61.

\section*{Part (c): the stress of an imperfect fit}

\textbf{Question.} A spherical oxide particle has unstressed volume $V_{\rm ox}=(1+\theta)V$, where $V$ is the unstressed cavity volume and $\theta$ is small. Treat silicon as an infinite isotropic elastic medium with shear modulus $G$, and let $K$ be the bulk modulus of the oxide. Find the pressure $p$ in the oxide and the elastic energy $E$.

\textbf{Answer.} For a purely radial displacement $u(r)$, elastic equilibrium requires the dilation to be uniform in each medium:
\begin{equation}
\frac{d}{dr}\left(\frac{du}{dr}+\frac{2u}{r}\right)=0 .
\end{equation}
The bracket equals $r^{-2}\,d(r^2u)/dr$. Setting it to a constant $3A$ and integrating gives $r^2u=Ar^3+B$, or $u=Ar+B/r^2$.

In the oxide, $B=0$ keeps $u$ finite at the centre. The strain is then uniform and isotropic, and the oxide is under a uniform pressure that reduces its volume by the fraction $p/K$. Its shear modulus plays no part, so viscous flow of the glass cannot relieve this pressure.

In the silicon, $A=0$ because the displacement must vanish far away. The radial strain is $-2B/r^3$ and the two tangential strains are $B/r^3$. They sum to zero, so the matrix is in pure shear and its bulk modulus drops out. The radial stress is $2G(-2B/r^3)$. At the cavity radius $R$ it must equal $-p$, hence
\begin{equation}
B=\frac{pR^3}{4G},\qquad
\frac{\Delta V}{V}=\frac{3u(R)}{R}=\frac{3p}{4G}.
\end{equation}
The compressed oxide fills the widened cavity:
\begin{equation}
(1+\theta)\left(1-\frac pK\right)=1+\frac{3p}{4G}.
\end{equation}
Dropping the second-order product $\theta p/K$,
\begin{equation}
\theta=\frac pK+\frac{3p}{4G}
\quad\Longrightarrow\quad
p=M\theta,\qquad \frac1M=\frac1K+\frac3{4G}.
\end{equation}
The oxide stores the energy $\tfrac12p(p/K)V$. The matrix stores the work done on it at the cavity wall, $\tfrac12p(3p/4G)V$. Their sum is
\begin{equation}
E=\tfrac12p\,\theta V=\tfrac12M\theta^2V .
\label{eq:energy}
\end{equation}
With the rough values $K=37$ GPa and $G=65$ GPa,
\begin{equation}
\frac1M=\frac1{37}+\frac3{260}=0.0386\ \mathrm{GPa^{-1}},\qquad M=25.9\ \mathrm{GPa}.
\end{equation}
Numerical minimisation of the radial elastic energy with these moduli also gives 25.9 GPa.

Without any emission, $\theta$ would be $45/20-1=1.25$. Equation (\ref{eq:energy}) cannot describe so large a misfit; the numbers it gives below are reliable only near full relief.

\section*{Part (d): where emission stops}

\textbf{Question.} Suppose each expelled silicon atom costs a fixed free energy $w$, apart from the elastic energy. Find the value of $\beta$ at which emission stops, and its first-order form for small $w$. When is relief full? Relate $w$ to the interstitial supersaturation $S$, the ratio of the interstitial concentration to its equilibrium value.

\textbf{Answer.} After $n$ atoms have left, $V=(N+n)\Omega_{\rm Si}$ while $V_{\rm ox}=N\Omega_{\rm ox}$ is fixed. Since $\theta=(V_{\rm ox}-V)/V$, the free energy to be minimised is
\begin{equation}
F(n)=\frac M2\,\frac{(V_{\rm ox}-V)^2}{V}+nw .
\end{equation}
The quotient rule gives
\begin{equation}
\frac{d}{dV}\frac{(V_{\rm ox}-V)^2}{V}
=-\frac{2(V_{\rm ox}-V)}{V}-\frac{(V_{\rm ox}-V)^2}{V^2}
=-2\theta-\theta^2 .
\end{equation}
Because $dV/dn=\Omega_{\rm Si}$,
\begin{equation}
\frac{dF}{dn}=-M\Omega_{\rm Si}\left(\theta+\tfrac12\theta^2\right)+w .
\end{equation}
This derivative increases with $n$, since $\theta$ falls as the cavity grows, so its zero is a minimum. With $q=w/(M\Omega_{\rm Si})$ the zero lies at
\begin{equation}
2\theta+\theta^2=2q
\;\Longrightarrow\;(1+\theta)^2=1+2q
\;\Longrightarrow\;1+\theta=\sqrt{1+2q}.
\end{equation}
The positive root is taken because volumes are positive. By definition $1+\theta=V_{\rm ox}/V=\Omega_{\rm ox}/[(1+2\beta)\Omega_{\rm Si}]$, and therefore
\begin{equation}
1+2\beta=\frac{\Omega_{\rm ox}}{\Omega_{\rm Si}}\frac1{\sqrt{1+2q}} .
\label{eq:partial}
\end{equation}
For small $q$, $(1+2q)^{-1/2}\simeq1-q$, so
\begin{equation}
\beta\simeq\beta_0-\frac{\Omega_{\rm ox}}{2\Omega_{\rm Si}}\,q,
\qquad p=M\theta\simeq Mq=\frac{w}{\Omega_{\rm Si}} .
\label{eq:first}
\end{equation}
The last relation is a balance of work: the pressure gains $p\,\Omega_{\rm Si}$ when the cavity grows by one site, and emission stops when this no longer exceeds $w$. Linear elasticity is itself a first-order theory, so the difference between (\ref{eq:partial}) and (\ref{eq:first}) lies beyond its reach and indicates the size of the uncertainty.

Relief is full when $w=0$. For dilute interstitials, the chemical potential measured from that of a silicon atom in the unstressed lattice is
\begin{equation}
w=kT\ln S .
\end{equation}
The energy of forming an interstitial is already contained in the equilibrium concentration. Full relief thus corresponds to $S=1$. For $S>1$ emission stops early and the oxide stays compressed. For $S<1$ the cost is negative, and the model continues past $\beta_0$ until the oxide is in tension, provided the interface holds.

\section*{Part (e): an annealed wafer}

\textbf{Question.} In a Czochralski wafer at $1000\,^\circ$C (1273 K), $5\times10^{17}$ oxygen atoms per $\mathrm{cm^3}$ precipitate on $10^9$ equal spheres per $\mathrm{cm^3}$. Find the precipitate radius and the density of emitted interstitials at full relief. Can these stay in solution if the equilibrium density is taken as $10^{13}\ \mathrm{cm^{-3}}$? If instead those from each precipitate form one circular extrinsic stacking fault, an inserted layer of thickness $d=0.3134$ nm on a $\{111\}$ plane, what is its radius?

\textbf{Answer.} Each precipitate receives $5\times10^8$ oxygen atoms and contains $N=2.5\times10^8$ units. With $\Omega_{\rm ox}=0.045\ \mathrm{nm^3}$,
\begin{equation}
R=\left(\frac{3N\Omega_{\rm ox}}{4\pi}\right)^{1/3}
=\left(\frac{3\times2.5\times10^8\times0.045}{4\pi}\right)^{1/3}\mathrm{nm}
=139\ \mathrm{nm}.
\end{equation}
The emitted density is $0.625\times5\times10^{17}=3.1\times10^{17}\ \mathrm{cm^{-3}}$, whatever the number of precipitates. This is $3\times10^4$ times the equilibrium density. With all of them in solution, expelling one more would cost $kT\ln(3\times10^4)$, with $kT=0.110$ eV: about 1.1 eV. By (\ref{eq:first}) the pressure needed to pay for this is about 9 GPa, or $q\simeq0.35$, where the linear theory is no longer quantitative. Near-full relief therefore needs sinks that remove the interstitials.

One precipitate supplies $n=1.25N=3.125\times10^8$ atoms. The fault adds the volume $n\Omega_{\rm Si}=\pi R_f^2d$, so
\begin{equation}
R_f=\sqrt{\frac{n\Omega_{\rm Si}}{\pi d}}
=\sqrt{\frac{3.125\times10^8\times0.020}{\pi\times0.3134}}\ \mathrm{nm}
\simeq2500\ \mathrm{nm}.
\end{equation}
The fault is much wider than the precipitate because its atoms are spread over a single thin layer. Its diameter of $5\ \mu$m is half the spacing of precipitates placed on a cubic grid, $(10^9)^{-1/3}\ \mathrm{cm}=10\ \mu$m.

\section*{Part (f): how nearly full is the relief?}

\textbf{Question.} The fault has a rough energy $\gamma=0.07\ \mathrm{J/m^2}$. Find the cost per interstitial, the supersaturation in equilibrium with the fault, the remaining pressure and $\beta$. Compare with $S=10$. Estimate the effects of the interface energy, $\sigma=0.5\ \mathrm{J/m^2}$, and of the dislocation line around the fault.

\textbf{Answer.} Each atom adds the area $\Omega_{\rm Si}/d$ to the fault. Hence
\begin{equation}
w=\frac{\gamma\Omega_{\rm Si}}d=0.028\ \mathrm{eV},\qquad
S=e^{w/kT}=e^{0.254}=1.29 .
\end{equation}
To first order the atomic volume cancels from the pressure:
\begin{equation}
p\simeq\frac{w}{\Omega_{\rm Si}}=\frac\gamma d
=\frac{0.07\ \mathrm{J/m^2}}{0.3134\times10^{-9}\ \mathrm m}=0.22\ \mathrm{GPa}.
\end{equation}
Then $q=0.223/25.9=0.0086$, and
\begin{equation}
\beta\simeq0.625-1.125\times0.0086=0.615 .
\end{equation}
In equilibrium with the fault, relief is thus nearly full. Carrying the interstitials to the fault requires a higher supersaturation at the precipitate; a value of $S=2$ there would give $\beta\simeq0.60$.

At $S=10$ the cost is $0.110\times\ln10=0.25$ eV, the pressure 2.0 GPa and $q=0.078$. The first-order result is $\beta=0.537$ and the closed form gives 0.546, so $\beta\simeq0.54$, about 14\% below full relief. Silicon is elastically anisotropic; replacing $G$ by its two cubic shear moduli, roughly 51 and 80 GPa, moves the closed-form value only between 0.541 and 0.550.

The interface energy $4\pi R^2\sigma$ also compresses the oxide. A sphere has $dA/dV=2/R$, so the pressure in the oxide rises by
\begin{equation}
\frac{2\sigma}{R}=\frac{2\times0.5}{139\times10^{-9}}\ \mathrm{Pa}=7\ \mathrm{MPa}.
\end{equation}
For the dislocation, take a line energy of order $Gb^2$ per length, with $b=d$. The perimeter $2\pi R_f$ and the added volume $\pi R_f^2b$ give a perimeter increase of $1/(R_fb)$ per added volume. The extra pressure is therefore of order $Gb/R_f=8$ MPa. Each is about 3 to 4\% of the 223 MPa due to the fault. Both grow as the objects shrink, so they cannot be neglected for the smallest precipitates and loops.

\textbf{Comparison with real wafers.} The oxygen loss and precipitate density are rough values for a strongly precipitated Czochralski wafer; the density in particular varies by orders of magnitude with thermal history. With so few precipitates the anneal must be long: for a rough oxygen diffusivity $D=10^{-11}\ \mathrm{cm^2/s}$, the diffusion time $1/(4\pi DR\times10^9\ \mathrm{cm^{-3}})$ exceeds 100 h. The equilibrium interstitial density is also poorly known, but a tenfold increase would still leave the emitted density about 3000 times larger, and a lower value would only widen the gap. Grown-in vacancies, at a rough upper value of $10^{14}\ \mathrm{cm^{-3}}$, could replace only 0.03\% of the emitted interstitials. Real precipitates may be plates or faceted particles, and their interstitials may go to shared faults, other dislocations or the wafer surface. Shape does not alter the count in part (a), but it changes the stress in part (c). The silicon is also assumed to stay elastic. At the 2 GPa found for $S=10$, a precipitate of this size could instead push out dislocation loops, for which a few tenths of a GPa suffice on energy grounds. Such loops carry silicon away and lower the pressure. Imperfect sinks reduce the emission: in this model, $S=10$ lowers $\beta$ from 0.625 to about 0.54. A denser oxide has a larger effect, down to 0.44 at the density of quartz. The value 0.6 thus applies to amorphous, stoichiometric silica with efficient interstitial sinks and few available vacancies.

\section*{Computed values}
\begin{verbatim}
Volume per Si site, input: 20.0 A^3
Volume per SiO2 unit, input: 45.0 A^3
Excess volume per SiO2: 25.0 A^3
Interstitials per SiO2: 1.250
Interstitials per oxygen, beta: 0.625
beta from lattice count: 0.6250
SiO2 units in lattice count: 15000
Disc atoms, formula and count: 1000, 1000.7
Si site volume from lattice parameter: 20.02 A^3
Glass density, rough: 2.20 g/cm^3
SiO2 volume from glass density: 45.4 A^3
beta from these two volumes: 0.632
Quartz density, rough: 2.65 g/cm^3
SiO2 volume from quartz density: 37.6 A^3
beta for quartz density: 0.440
Anneal temperature: 1273 K
kT: 0.1097 eV
Oxygen precipitated: 5.0e+17 cm^-3
Precipitate density: 1.0e+09 cm^-3
SiO2 units per precipitate: 2.50e+08
Precipitate radius: 139 nm
Interstitials per precipitate: 3.125e+08
Emitted interstitial density: 3.125e+17 cm^-3
Equilibrium interstitials, rough: 1e+13 cm^-3
Emitted / equilibrium: 3.12e+04
{111} spacing: 0.3134 nm
Stacking-fault radius: 2519 nm
Oxide bulk modulus: 37 GPa
Silicon shear modulus: 65 GPa
Misfit stiffness M: 25.93 GPa
M from finite elements: 25.93 GPa
Fault energy, rough: 0.07 J/m^2
Fault cost per interstitial: 0.0279 eV
Supersaturation held by fault: 1.29
Residual pressure, fault sink: 0.223 GPa
beta with fault sink: 0.615
Trial supersaturation: 10
Cost at trial value: 0.2526 eV
Pressure at trial value: 2.02 GPa
q at trial value: 0.0780
beta at trial value, closed form: 0.546
beta at trial value, first order: 0.537
beta at trial value, G = 51 GPa: 0.541
beta at trial value, G = 80 GPa: 0.550
Linear expansion of Si, rough: 4.0e-06 1/K
Linear expansion of SiO2, rough: 5.0e-07 1/K
Heating from room temperature: 980 K
beta with thermal expansion: 0.614
Interface energy, rough: 0.5 J/m^2
Interface pressure 2 sigma/R: 7.2 MPa
Fault line-tension pressure G b/R: 8.1 MPa
Grown-in vacancies, rough upper: 1e+14 cm^-3
Vacancies / emitted: 3.2e-04
Left in solution / emitted: 4.1e-05
\end{verbatim}
